# Does NiSi resist splitting into Ni2Si and NiSi2?: test program

```python
"""
Result under test: 3 NiSi -> Ni2Si + NiSi2 costs D = +0.29 eV when the
formation energies per formula unit are -0.89 (NiSi), -1.48 (Ni2Si) and
-0.90 eV (NiSi2), relative to solid Ni and Si.
D > 0 means that isolated NiSi is stable against this split at zero
temperature. Contact with silicon is a different reaction, tested separately.
Compositions are pairs (number of Ni, number of Si). Energies are in eV.
The film parameters are rough round values used to size neglected effects.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import linprog, brentq

atoms = {"Ni": (1, 0), "Si": (0, 1), "NiSi": (1, 1),
         "Ni2Si": (2, 1), "NiSi2": (1, 2)}
energy = {"Ni": 0.0, "Si": 0.0, "NiSi": -0.89,
          "Ni2Si": -1.48, "NiSi2": -0.90}


def reaction_energy(coefficients, table):
    return sum(c * table[p] for p, c in coefficients.items())


def lowest_mixture(composition, phases, table, composition_table):
    """Minimum energy over all mixtures with the given atom numbers."""
    matrix = np.array([composition_table[p] for p in phases], float).T
    answer = linprog([table[p] for p in phases], A_eq=matrix,
                     b_eq=composition, bounds=(0, None), method="highs")
    assert answer.success
    return answer.fun, dict(zip(phases, answer.x))


# Balance from atom conservation, not from assumed coefficients
names = ["NiSi", "Ni2Si", "NiSi2"]
null_vectors = sp.Matrix([atoms[p] for p in names]).T.nullspace()
assert len(null_vectors) == 1
vector = null_vectors[0] / null_vectors[0][2]
split = {p: int(c) for p, c in zip(names, vector)}
assert split == {"NiSi": -3, "Ni2Si": 1, "NiSi2": 1}
D = reaction_energy(split, energy)

# Independent minimisation over every mixture that contains no NiSi
rivals = ["Ni", "Si", "Ni2Si", "NiSi2"]
rival_energy, rival_mix = lowest_mixture((3, 3), rivals, energy, atoms)
assert abs(rival_energy - 3 * energy["NiSi"] - D) < 1e-8
assert abs(D - 0.29) < 1e-8
assert abs(rival_mix["Ni2Si"] - 1) < 1e-7
assert abs(rival_mix["NiSi2"] - 1) < 1e-7
full_energy, full_mix = lowest_mixture((3, 3), list(atoms), energy, atoms)
assert abs(full_mix["NiSi"] - 3) < 1e-7

# Arbitrary elemental reference energies must cancel
shifted = {p: energy[p] - 7.3 * atoms[p][0] + 4.1 * atoms[p][1]
           for p in atoms}
assert abs(reaction_energy(split, shifted) - D) < 1e-10

# Tie line in energy per atom, interpolated in silicon fraction
per_atom = {p: energy[p] / sum(atoms[p]) for p in atoms}
tie_line = np.interp(0.5, [1 / 3, 2 / 3],
                     [per_atom["Ni2Si"], per_atom["NiSi2"]])
depth = tie_line - per_atom["NiSi"]
assert abs(depth - D / 6) < 1e-10

# Other splits
to_silicon = reaction_energy({"NiSi": -2, "Ni2Si": 1, "Si": 1}, energy)
to_nickel = reaction_energy({"NiSi": -2, "Ni": 1, "NiSi2": 1}, energy)
assert D / 3 < to_silicon / 2 < to_nickel / 2

# Chemical-potential window found by optimisation over all phase limits
limits = ["Ni", "Si", "Ni2Si", "NiSi2"]
window = []
for sign in (1, -1):
    edge = linprog([sign, 0], A_ub=[atoms[p] for p in limits],
                   b_ub=[energy[p] for p in limits], A_eq=[[1, 1]],
                   b_eq=[energy["NiSi"]], bounds=(None, None),
                   method="highs")
    assert edge.success
    window.append(edge.x[0])
low_edge, high_edge = window
assert abs(low_edge - (2 * energy["NiSi"] - energy["NiSi2"])) < 1e-8
assert abs(high_edge - (energy["Ni2Si"] - energy["NiSi"])) < 1e-8
assert abs(high_edge - low_edge - D) < 1e-8

# How low an unlisted Ni3Si2 phase would have to lie to overturn NiSi
threshold = 4 * energy["NiSi"] - energy["NiSi2"]
for offset, survives in ((0.005, True), (-0.005, False)):
    more_energy = dict(energy, Ni3Si2=threshold + offset)
    more_atoms = dict(atoms, Ni3Si2=(3, 2))
    best, _ = lowest_mixture((1, 1), rivals + ["Ni3Si2"],
                             more_energy, more_atoms)
    assert (best > energy["NiSi"]) == survives

# Contact with excess silicon
contact = {"NiSi": -1, "Si": -1, "NiSi2": 1}
C = reaction_energy(contact, energy)
_, silicon_mix = lowest_mixture((1, 10), list(atoms), energy, atoms)
assert abs(silicon_mix["NiSi2"] - 1) < 1e-7 and C < 0

# Rounding of the three inputs; elemental zeros are exact
half_digit = 0.005


def rounding_range(coefficients):
    values = []
    for signs in itertools.product((-1, 1), repeat=3):
        moved = dict(energy)
        for p, s in zip(names, signs):
            moved[p] += s * half_digit
        values.append(reaction_energy(coefficients, moved))
    return min(values), max(values)


D_low, D_high = rounding_range(split)
C_low, C_high = rounding_range(contact)
rounding = half_digit * sum(abs(c) for c in split.values())
assert abs((D_high - D_low) / 2 - rounding) < 1e-10
assert D_low > 0 and C_low < 0 and abs(C_high) < 1e-10

# Rough film and material parameters
temperature = 1000.0          # K
thickness = 20.0              # nm
unit_volume = 0.024           # nm^3 per NiSi
phonon = 0.030                # eV
frequency_factor = 0.95       # product frequency / reactant frequency
dos_change = 1.0              # states per eV, both spins, per reaction
stress = 1.0                  # GPa
volume_fraction = 0.01
interface = 1.0               # J/m^2
kT = k * temperature / e


def mode_free_energy(quantum):
    return quantum / 2 + kT * np.log(-np.expm1(-quantum / kT))


def vibration_change(modes, factor):
    return modes * (mode_free_energy(factor * phonon)
                    - mode_free_energy(phonon))


# Three modes per atom: 18 for the split, 9 for the contact reaction.
# Zero-point energy is included here, which assumes that the input
# formation energies do not already contain it.
vibration = vibration_change(18, frequency_factor)
vibration_high_T = 18 * kT * np.log(frequency_factor)
# Leading quantum correction is about one percent here
assert abs(vibration / vibration_high_T - 1) < 0.02
critical_factor = brentq(lambda f: D + vibration_change(18, f), 0.5, 1.0)
critical_high_T = np.exp(-D / (18 * kT))
assert abs(critical_factor - critical_high_T) < 0.005
contact_vibration = vibration_change(9, frequency_factor)

# Electron free energy: integral of the thermal part of the grand potential
electron = -np.pi**2 / 6 * dos_change * kT**2
thermal_integral = quad(lambda x: np.log1p(np.exp(-x)), 0, 50)[0]
electron_numeric = -2 * dos_change * kT**2 * thermal_integral
assert abs(electron / electron_numeric - 1) < 1e-8

stress_work = (stress * 1e9 * volume_fraction
               * 3 * unit_volume * 1e-27 / e)
interface_share = (interface * 3 * unit_volume * 1e-27
                   / (thickness * 1e-9) / e)
contact_interface = interface_share / 3

# Thickness where an interface gain cancels the bulk cost
critical_thickness = interface * 3 * unit_volume * 1e-18 / (D * e) * 1e9 * 1e-9


def film_balance(h_nm):
    """Bulk cost minus interface gain in J for one square metre of film."""
    number_of_units = h_nm * 1e18 / unit_volume
    return number_of_units / 3 * D * e - interface


thickness_root = brentq(film_balance, 0.01, 100.0)
assert abs(thickness_root / critical_thickness - 1) < 1e-8

total = (rounding + abs(vibration) + abs(electron)
         + stress_work + interface_share)
assert total < D
assert abs(contact_vibration) > abs(C)


def show(label, value, unit, digits=3):
    clean = round(float(value), digits) + 0.0
    print(f"{label}: {clean:.{digits}f} {unit}")


for p in names:
    show("Formation energy per formula unit, " + p, energy[p], "eV", 2)
show("Energy of three NiSi", 3 * energy["NiSi"], "eV", 2)
show("Energy of Ni2Si + NiSi2", rival_energy, "eV", 2)
show("Disproportionation energy D, three NiSi", D, "eV", 2)
show("D in kJ per mole of reaction", D * e * 6.02214076e23 / 1000,
     "kJ/mol", 1)
show("D per NiSi", D / 3, "eV", 4)
for p in names:
    show("Energy per atom, " + p, per_atom[p], "eV", 4)
show("Tie line at equal composition, per atom", tie_line, "eV", 4)
show("Depth of NiSi below tie line, per atom", depth, "eV", 4)
show("2 NiSi -> Ni2Si + Si", to_silicon, "eV", 2)
show("Same split, per NiSi", to_silicon / 2, "eV", 2)
show("2 NiSi -> Ni + NiSi2", to_nickel, "eV", 2)
show("Same split, per NiSi", to_nickel / 2, "eV", 2)
show("Ni chemical potential, lower edge", low_edge, "eV", 2)
show("Ni chemical potential, upper edge", high_edge, "eV", 2)
show("Window width", high_edge - low_edge, "eV", 2)
show("Ni3Si2 energy needed to overturn NiSi", threshold, "eV", 2)
show("NiSi + Si -> NiSi2", C, "eV", 2)
show("D, lowest value allowed by rounding", D_low, "eV")
show("D, highest value allowed by rounding", D_high, "eV")
show("Contact reaction, lowest by rounding", C_low, "eV")
show("Contact reaction, highest by rounding", C_high, "eV")
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT, "eV", 4)
show("Film thickness", thickness, "nm", 0)
show("Volume per NiSi", unit_volume, "nm^3")
show("Phonon energy", phonon, "eV")
show("Frequency factor, products/reactants", frequency_factor, "(ratio)", 2)
show("Density-of-states change", dos_change, "1/eV", 1)
show("Stress", stress, "GPa", 1)
show("Relative volume change", 100 * volume_fraction, "%", 1)
show("Interface-energy change", interface, "J/m^2", 1)
show("Rounding effect on D", rounding, "eV", 4)
show("Vibrational effect, full harmonic", vibration, "eV", 4)
show("Vibrational effect, high-T formula", vibration_high_T, "eV", 4)
show("Electronic effect", electron, "eV", 4)
show("Stress work, magnitude", stress_work, "eV", 4)
show("Interface effect, magnitude", interface_share, "eV", 4)
show("Sum of magnitudes", total, "eV", 4)
show("D minus this sum", D - total, "eV", 4)
show("Softening that cancels D, full", 100 * (1 - critical_factor), "%", 1)
show("Softening that cancels D, high-T", 100 * (1 - critical_high_T), "%", 1)
show("Thickness where interfaces cancel D", thickness_root, "nm", 2)
show("Contact reaction, vibrational effect", contact_vibration, "eV", 4)
show("Contact reaction, interface magnitude", contact_interface, "eV", 4)
print("verified")
```

Running it gives:

```
Formation energy per formula unit, NiSi: -0.89 eV
Formation energy per formula unit, Ni2Si: -1.48 eV
Formation energy per formula unit, NiSi2: -0.90 eV
Energy of three NiSi: -2.67 eV
Energy of Ni2Si + NiSi2: -2.38 eV
Disproportionation energy D, three NiSi: 0.29 eV
D in kJ per mole of reaction: 28.0 kJ/mol
D per NiSi: 0.0967 eV
Energy per atom, NiSi: -0.4450 eV
Energy per atom, Ni2Si: -0.4933 eV
Energy per atom, NiSi2: -0.3000 eV
Tie line at equal composition, per atom: -0.3967 eV
Depth of NiSi below tie line, per atom: 0.0483 eV
2 NiSi -> Ni2Si + Si: 0.30 eV
Same split, per NiSi: 0.15 eV
2 NiSi -> Ni + NiSi2: 0.88 eV
Same split, per NiSi: 0.44 eV
Ni chemical potential, lower edge: -0.88 eV
Ni chemical potential, upper edge: -0.59 eV
Window width: 0.29 eV
Ni3Si2 energy needed to overturn NiSi: -2.66 eV
NiSi + Si -> NiSi2: -0.01 eV
D, lowest value allowed by rounding: 0.265 eV
D, highest value allowed by rounding: 0.315 eV
Contact reaction, lowest by rounding: -0.020 eV
Contact reaction, highest by rounding: 0.000 eV
Temperature: 1000 K
Thermal energy kT: 0.0862 eV
Film thickness: 20 nm
Volume per NiSi: 0.024 nm^3
Phonon energy: 0.030 eV
Frequency factor, products/reactants: 0.95 (ratio)
Density-of-states change: 1.0 1/eV
Stress: 1.0 GPa
Relative volume change: 1.0 %
Interface-energy change: 1.0 J/m^2
Rounding effect on D: 0.0250 eV
Vibrational effect, full harmonic: -0.0803 eV
Vibrational effect, high-T formula: -0.0796 eV
Electronic effect: -0.0122 eV
Stress work, magnitude: 0.0045 eV
Interface effect, magnitude: 0.0225 eV
Sum of magnitudes: 0.1445 eV
D minus this sum: 0.1455 eV
Softening that cancels D, full: 16.9 %
Softening that cancels D, high-T: 17.1 %
Thickness where interfaces cancel D: 1.55 nm
Contact reaction, vibrational effect: -0.0402 eV
Contact reaction, interface magnitude: 0.0075 eV
verified
```
